# Anti-Bragg X-ray oscillations in layer growth

A crystal surface growing along its normal reflects X-rays with an intensity that depends on how its top layers are filled. When neighbouring layers scatter in antiphase, the intensity is a simple function of the layer coverages. This section derives that function, applies it to perfect layer growth, random stacking and steady step flow, and then uses it to obtain a growth rate from a damped oscillation.

## Premises and conventions

1. **Layers.** The film is a stack of identical layers with spacing $d$ along the surface normal $z$. For an m-plane film of a wurtzite crystal, one layer is the slab between neighbouring m lattice planes, with its full atomic basis. Neighbouring slabs are related by a lattice translation, whose normal component is $d$. Growth proceeds by such complete slabs.
2. **Columns.** The surface is divided into $N$ equal columns, each one in-plane cell wide. A column is filled without voids up to an integer layer number $h$. The initial surface is flat, with $h=0$ everywhere, and no layer below it is removed.
3. **Coverage.** $c_n$ is the fraction of columns with $h\ge n$. Hence $c_0=1$ and $c_{n+1}\le c_n$. Finitely many of the $c_n$ with $n\geq 1$ differ from zero.
4. **Scattering.** Scattering is single and elastic, and refraction is omitted. With $\mathbf Q=\mathbf k_{\rm out}-\mathbf k_{\rm in}$, matter at $\mathbf r$ contributes with the phase factor $e^{-i\mathbf Q\cdot\mathbf r}$. Each layer of a column has the same nonzero amplitude $f$, which includes a thermal vibration factor common to all layers.
5. **Detection.** The columns scatter coherently, and the detector accepts the specular direction, where $\mathbf Q$ has no in-plane component. Diffuse scattering is excluded. The gas phase contributes no time-dependent factor to the intensity.

For wavelength $\lambda$ and glancing angle $\alpha$, the specular momentum transfer and the phase step per layer are

$$Q=\frac{4\pi\sin\alpha}{\lambda},\qquad \varphi=Qd .$$

A Bragg reflection of the stack has $\varphi=2\pi j$ with integer $j$. The anti-Bragg points lie midway between, and the first has

$$\varphi=\pi,\qquad \sin\alpha=\frac{\lambda}{4d}.$$

## Amplitude of one column

Let $m=0,1,2,\dots$ count the layers downwards from the top of a column. Layer $m$ has number $h-m$ and phase factor $e^{-i\varphi(h-m)}$. The in-plane part of the lattice translation between layers adds no phase, because $\mathbf Q$ is normal to the surface.

A small attenuation $e^{-\varepsilon}$ per layer, with $\varepsilon>0$, makes the sum over a deep crystal converge:

$$A_h=f e^{-i\varphi h}\sum_{m=0}^{\infty}e^{(i\varphi-\varepsilon)m}
=\frac{f e^{-i\varphi h}}{1-e^{i\varphi-\varepsilon}} .$$

This is a geometric series whose ratio has modulus $e^{-\varepsilon}<1$. Away from a Bragg reflection the denominator stays finite as $\varepsilon\to0$, so

$$A_h=\frac{f}{1-e^{i\varphi}}\,e^{-i\varphi h}.$$

At the anti-Bragg point $e^{i\varphi}=-1$, and

$$A_h=\frac f2(-1)^h .$$

The deep crystal therefore contributes half the amplitude of one layer. Adding one layer to a column reverses the sign of the column's total amplitude.

## From columns to coverages

The total specular amplitude is the sum over columns:

$$A=\frac{Nf}{1-e^{i\varphi}}\,S_\varphi,\qquad S_\varphi=\langle e^{-i\varphi h}\rangle .$$

The fraction of columns with height exactly $n$ is $c_n-c_{n+1}$. Therefore

$$S_\varphi=\sum_{n\ge0}(c_n-c_{n+1})e^{-i\varphi n}.$$

Each $c_n$ with $n\ge1$ occurs twice: with $e^{-i\varphi n}$ from its own term, and with $-e^{-i\varphi(n-1)}$ from the term before. Collecting these, and using $c_0=1$, gives

$$S_\varphi=1+(1-e^{i\varphi})\sum_{n\ge1}c_n e^{-i\varphi n}.$$

At $\varphi=\pi$ the prefactor is 2 and the phase factors alternate in sign. Writing $S$ for $S_\pi$,

$$S=1-2(c_1-c_2+c_3-\cdots).$$

The flat initial surface has $S=1$ and intensity $I_0=N^2|f|^2/4$. The intensity during growth is thus

$$\boxed{I=I_0\,[\,1-2(c_1-c_2+c_3-\cdots)\,]^2}$$

The ratio $I/I_0$ contains neither $f$ nor the common vibration factor.

## Perfect layer growth

In perfect layer growth, a layer starts when the one below is complete. Suppose $k$ layers are complete and the next has coverage $c$. The alternating sum then gives

$$S=(-1)^k(1-2c),\qquad I=I_0(1-2c)^2 .$$

The amplitude changes sign with each completed layer and repeats after two layers. The intensity repeats after one. It falls from $I_0$ to zero at $c=\frac12$ and returns to $I_0$ at $c=1$. At constant growth rate its mean over a period is

$$\frac{\langle I\rangle}{I_0}=\int_0^1(1-2c)^2\,dc=\frac13 .$$

The choice $\varphi=\pi$ also maximises the contrast. For one growing layer at general $\varphi$, $S_\varphi=1-c+ce^{-i\varphi}$, so

$$|S_\varphi|^2=(1-c)^2+c^2+2c(1-c)\cos\varphi
=1-4c(1-c)\sin^2\frac{\varphi}{2}.$$

The second form follows from $(1-c)^2+c^2=1-2c(1-c)$ and $1-\cos\varphi=2\sin^2(\varphi/2)$. At half coverage the relative loss of intensity is $\sin^2(\varphi/2)$, whose maximum value, 1, is reached at $\varphi=\pi$.

## Random stacking

Consider the opposite case, in which material stays in the column where it arrives. Let $\theta$ be the deposited amount in complete layers. Layer $n$ grows on the exposed part of layer $n-1$:

$$\frac{dc_n}{d\theta}=c_{n-1}-c_n\qquad(n\ge1).$$

For the height fractions $P_n=c_n-c_{n+1}$ this means $dP_n/d\theta=P_{n-1}-P_n$, with $P_{-1}=0$. Starting from $P_0=1$, the solution is the Poisson distribution $P_n=e^{-\theta}\theta^n/n!$. Consequently

$$S=e^{-\theta}\sum_{n\ge0}\frac{(-\theta)^n}{n!}=e^{-2\theta},\qquad I=I_0e^{-4\theta}.$$

Here all heights remain finite in probability but have no upper bound. The formula for $S$ still holds because the sum converges absolutely. The intensity decays monotonically, although material is added at a constant rate.

## Steady step flow

For step flow, the flat initial surface is replaced by a regular staircase. Its steps are straight, each is one layer high, and all terraces have width $w$. Let $x$ run down the staircase, perpendicular to the steps. The columns are treated as continuous in $x$, and the in-plane part of the translation between layers is taken perpendicular to $x$. All steps advance at speed $v$, and no islands form on the terraces:

$$h(x,t)=-\left\lfloor\frac{x-vt}{w}\right\rfloor .$$

The column result applies to this surface as well. The sign $(-1)^h$ is a square wave in $x$ with period $2w$. Over an illuminated length containing a whole number of such periods, positive and negative terraces occupy equal lengths. Hence

$$\langle(-1)^h\rangle=0$$

at every time, and the intensity at zero in-plane momentum transfer stays zero.

The staircase scatters at nonzero in-plane momentum transfer $q$ along $x$. With $Q_zd=\pi$, the relevant average is

$$a(q,t)=\frac1{2w}\int_0^{2w}(-1)^{h(x,t)}e^{-iqx}\,dx .$$

The square wave changes sign under a shift by $w$, so its Fourier components have $q_m=(2m+1)\pi/w$ with integer $m$. At $t=0$ the first terrace is positive and the second negative. Using $e^{-iq_mw}=-1$,

$$a(q_m,0)=\frac1{2w}\left[\frac{2}{iq_m}-\left(-\frac{2}{iq_m}\right)\right]
=\frac{2}{i\pi(2m+1)} .$$

Step motion shifts the square wave by $vt$. Since the integral covers a full period,

$$a(q_m,t)=e^{-iq_mvt}a(q_m,0),\qquad
|a(q_m,t)|^2=\frac{4}{\pi^2(2m+1)^2}.$$

Motion changes the phase but not the modulus. Thus steady step flow produces no intensity oscillation, either at $q=0$ or at the staircase reflections $q_m$.

## Growth with an early second layer

Return to the initially flat surface. Between perfect layer growth and random stacking, consider a model in which the second layer begins before the first is complete. Material arrives uniformly and is all incorporated at a constant rate $F$, measured in layers per unit time, so $\theta=Ft$.

Material arriving over bare initial surface joins layer 1. Of the material arriving over layer 1, including any part covered by layer 2, a fraction $p$ joins layer 2 and the rest descends to layer 1. Layer 3 starts after layer 1 is complete. Take $0<p<\frac12$. Before completion,

$$\frac{dc_1}{d\theta}=(1-c_1)+(1-p)c_1=1-pc_1,\qquad
\frac{dc_2}{d\theta}=pc_1 .$$

With both coverages initially zero, integration gives

$$c_1=\frac{1-e^{-p\theta}}p,\qquad c_2=\theta-c_1 .$$

The second equation expresses conservation of the deposited material. Setting $c_1=1$ gives the amount deposited when layer 1 is complete:

$$\theta_*=-\frac{\ln(1-p)}p=1+\frac p2+\frac{p^2}3+\cdots .$$

All coefficients are positive, so $\theta_*$ increases with $p$. For $0<p<\frac12$ it lies between 1 and $2\ln2$, which is below $\frac32$.

It remains to identify this moment in the intensity. Before completion $S=1-2(c_1-c_2)$, and

$$\frac{dS}{d\theta}=-2(1-2pc_1)<0,$$

because $c_1\le1$ and $p<\frac12$. This also shows that $c_1-c_2$ increases from zero, so $c_2\le c_1$ as required. At completion $c_2=\theta_*-1$, and therefore

$$S_*=1-2(2-\theta_*)=2\theta_*-3<0 .$$

After completion, the same rule is applied to layers 2 and 3. Then $S=-1+2(c_2-c_3)$ and

$$\frac{dS}{d\theta}=2(1-2pc_2)>0 .$$

So $S$ falls from 1 through zero to the negative minimum $S_*$ and then rises. The intensity correspondingly falls to zero and recovers to a first peak at the completion of layer 1. If this peak occurs at time $t_1$ with relative height $r=I(t_1)/I_0$, then $\sqrt r=3-2\theta_*$, and

$$\boxed{\theta_*=\frac{3-\sqrt r}{2},\qquad F=\frac{3-\sqrt r}{2t_1}}$$

The first relation also determines $p$ uniquely through $\theta_*=-\ln(1-p)/p$. In the limit $p\to0$, the peak recovers fully and $F=1/t_1$.

## Numerical illustration: a model m-plane GaN film

Consider a model m-plane GaN film growing at 1100 K by the early-second-layer rule. Its layer spacing at this temperature is assumed to be $d=$ 0.28 nm. The X-ray wavelength is 0.05 nm. A constructed intensity record has its first peak after growth starts at $t_1=$ 20 s, with $r=$ 0.6.

**Angle.** The anti-Bragg condition gives

$$\alpha=\arcsin\frac{\lambda}{4d},$$

which is 2.56 degrees.

**Deposited amount.** The peak height gives $\theta_*=(3-\sqrt r)/2=$ 1.11 layers. At the peak, layer 1 is complete and layer 2 has coverage $\theta_*-1=$ 0.113. Solving $-\ln(1-p)/p=\theta_*$ gives $p=$ 0.195.

**Growth rate.** The layer rate is $F=\theta_*/t_1=$ 0.0556 layers per second. The thickness rate $Fd$ is 0.0156 nm/s. Assigning exactly one deposited layer to the first period would give $d/t_1=$ 0.0140 nm/s, which is too low for this model by the factor $1/\theta_*$.

**Dark point.** The intensity vanishes when $c_1-c_2=\frac12$, or

$$\frac{2(1-e^{-p\theta})}{p}-\theta=\frac12 .$$

The root before completion is $\theta=$ 0.559 layers, reached at 10.0 s. This time differs from $t_1/2$ by less than one fiftieth of $t_1$. Perfect layer growth with the same first peak time has its dark point at $t_1/2$. To that margin the two times do not distinguish the growth modes, whereas the reduced peak height does, and it supplies the correction to the growth rate.